**Minimum donor density in a reverse-graded AlGaN contact**

In a metal-polar layer whose Al fraction falls towards the surface, polarization $P$ acts as a fixed acceptor density $N_{\rm pol}=(1/q)\,dP/dz$, where $z$ points to the surface and $q$ is the elementary charge. Local neutrality gives the electron density $n=N_D-N_{\rm pol}$, so the net donor density $N_D$ must exceed $N_{\rm pol}$. The program asserts the polarization derivative against finite differences and the piezoelectric term against a numerical minimum of the elastic energy. A Fermi-Dirac Poisson solver, given $P$ but not its derivative, tests the electron density, the reversed grade, the quasi-field correction, the barrier of an underdoped layer and the depletion charge at a metal. It also asserts that the onset for doping proportional to $N_{\rm pol}$ lies within 2% of $N_{\rm pol}$ in an 800 nm layer. For a 50 nm grade from 75% to 30% Al, local neutrality with the constants listed gives a minimum uniform net donor density of $4.4\times10^{18}$ cm⁻³. This value is sensitive to the constants: a GaN lattice constant only 0.1% larger raises it to $4.7\times10^{18}$ cm⁻³. Older polarization constants, with the spontaneous part not scaled by cell area, give $6.3\times10^{18}$ cm⁻³.

## Verification by program

```python
"""
Result under test: in a metal-polar AlGaN layer whose Al fraction x falls
towards the surface, polarization acts as a fixed acceptor density
    N_pol(z) = (1/q) dP/dz > 0,
and a locally neutral layer is n-type only for net donors N_D > N_pol,
with electron density n = N_D - N_pol.
Symbols: z growth coordinate along [0001], P polarization along z,
a lattice constant, r = a/a_template, eps1 in-plane strain,
E conduction-band edge relative to the Fermi level (eV).
SI units inside; material constants are rough typical values.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

q, hbar, m0, eps0 = sc.e, sc.hbar, sc.m_e, sc.epsilon_0
CM3 = 1e6      # one cm^-3 in m^-3
NM = 1e-9

# (GaN, AlN) end values, linear interpolation in x
A_LAT = (0.3189e-9, 0.3112e-9)      # m
P_HEX = (1.312, 1.351)              # C/m2, layered hexagonal reference
E31 = (-0.55, -0.68)                # C/m2, proper constant
E33 = (1.02, 1.57)                  # C/m2
C13 = (105e9, 108e9)                # Pa
C33 = (400e9, 380e9)                # Pa
EPS_R = (10.3, 8.5)
MASS = (0.20, 0.30)                 # electron mass / m0
X_TEMPLATE, X_DEEP, X_SURF = 0.75, 0.75, 0.30
LENGTH, DONORS, BARRIER = 50 * NM, 1e19 * CM3, 0.8


def mix(pair, x):
    return pair[0] + (pair[1] - pair[0]) * x


def slope(pair):
    return pair[1] - pair[0]


A_T = mix(A_LAT, X_TEMPLATE)


def e_eff(x):
    return mix(E31, x) - mix(E33, x) * mix(C13, x) / mix(C33, x)


def strain(x):
    return A_T / mix(A_LAT, x) - 1


def piezo(x):
    return 2 * strain(x) * e_eff(x)


def polarization(x):
    return mix(P_HEX, x) * (mix(A_LAT, x) / A_T) ** 2 + piezo(x)


def dP_dx(x):
    r, dr = mix(A_LAT, x) / A_T, slope(A_LAT) / A_T
    c13, c33, e33 = mix(C13, x), mix(C33, x), mix(E33, x)
    de = (slope(E31) - slope(E33) * c13 / c33 - e33 * slope(C13) / c33
          + e33 * c13 * slope(C33) / c33 ** 2)
    return (slope(P_HEX) * r ** 2 + 2 * mix(P_HEX, x) * r * dr
            + 2 * strain(x) * de - 2 * e_eff(x) * dr / r ** 2)


def gap(x):
    return 3.4 * (1 - x) + 6.1 * x - 0.7 * x * (1 - x)


def band_offset(x):
    return 0.65 * (gap(x) - 3.4)


def x_profile(z, length, x0=X_DEEP, x1=X_SURF):
    return x0 + (x1 - x0) * np.clip(z / length, 0, 1)


def n_pol(z, length, x0=X_DEEP, x1=X_SURF):
    return dP_dx(x_profile(z, length, x0, x1)) * (x1 - x0) / length / q


# Fermi-Dirac integral of order 1/2, tabulated from its definition
_eta = np.linspace(-15, 60, 601)
_t = np.linspace(0, 11, 3001)
_f = _t ** 2 / (1 + np.exp(_t[None, :] ** 2 - _eta[:, None]))
_log_fd = CubicSpline(_eta, np.log(4 / np.sqrt(np.pi) * trapezoid(_f, _t, axis=1)))
_dlog_fd = _log_fd.derivative()


def fermi(eta):
    """Integral and its derivative."""
    inside = np.clip(eta, -15, 60)
    low = np.exp(np.clip(eta, -700, -15))
    value = np.where(eta < -15, low, np.exp(_log_fd(inside)))
    return value, np.where(eta < -15, value, value * _dlog_fd(inside))


def n_c(x, temp):
    return 2 * (mix(MASS, x) * m0 * sc.k * temp / (2 * np.pi * hbar ** 2)) ** 1.5


def neutral_edge(density, x, temp):
    kt = sc.k * temp / q
    return -kt * brentq(lambda u: float(fermi(u)[0]) - density / n_c(x, temp), -14, 50)


def solve_bands(donors, outer, length=LENGTH, x0=X_DEEP, x1=X_SURF,
                temp=300.0, metal=None, step=0.25 * NM):
    """Poisson equation; donors(z) in the grade, 'outer' in 30 nm end layers.
    With metal given, the grade ends at a metal of that barrier height."""
    pad, kt = 30 * NM, sc.k * temp / q
    end = length + (pad if metal is None else 0)
    cells = int(round((end + pad) / step))
    z = np.linspace(-pad, end, cells + 1)
    h = z[1] - z[0]
    x = x_profile(z, length, x0, x1)
    x_face = x_profile(0.5 * (z[1:] + z[:-1]), length, x0, x1)
    eps, pol = eps0 * mix(EPS_R, x_face), polarization(x_face)
    inside = (z >= 0) & (z <= length)
    fixed = np.where(inside, donors(z), outer)
    states, offset = n_c(x, temp), band_offset(x)
    left = neutral_edge(outer, x[0], temp)
    if metal is None:
        edge = np.linspace(left, neutral_edge(outer, x[-1], temp), cells + 1)
    else:
        edge = np.full(cells + 1, left)
        edge[-1] = metal
    for _ in range(400):
        f, df = fermi(-edge / kt)
        n = states * f
        displacement = -eps * np.diff(offset - edge) / h + pol
        residual = np.diff(displacement) - q * h * (fixed - n)[1:-1]
        bands = np.zeros((3, cells - 1))
        bands[0, 1:] = eps[1:-1] / h
        bands[2, :-1] = eps[1:-1] / h
        bands[1] = -(eps[1:] + eps[:-1]) / h - q * h * (states * df / kt)[1:-1]
        change = solve_banded((1, 1), bands, -residual)
        edge[1:-1] += change
        if np.max(np.abs(change)) < 1e-8:
            n = states * fermi(-edge / kt)[0]
            field = -np.diff(offset - edge) / h
            return z, edge, n, field
    raise RuntimeError("Poisson iteration did not converge")


def uniform(value):
    return lambda z: np.full_like(z, value)


def show(label, value, unit, fmt=".3g"):
    print(f"{label}: {value:{fmt}} {unit}")


# ---- polarization formulas ----
for x in (0.1, 0.3, 0.5, 0.75, 0.9):
    d = 1e-4
    numeric = (polarization(x + d) - polarization(x - d)) / (2 * d)
    assert abs(numeric / dP_dx(x) - 1) < 1e-5
s1 = strain(X_SURF)


def elastic_energy(s3):
    # C11 + C12 = 500 GPa; it does not affect the position of the minimum
    return 500e9 * s1 ** 2 + 2 * mix(C13, X_SURF) * s1 * s3 + 0.5 * mix(C33, X_SURF) * s3 ** 2


s3 = minimize_scalar(elastic_energy, bracket=(-0.01, 0.02)).x
direct = 2 * mix(E31, X_SURF) * s1 + mix(E33, X_SURF) * s3
assert abs(direct / piezo(X_SURF) - 1) < 1e-4

jump = polarization(X_SURF) - polarization(X_DEEP)
piezo_jump = piezo(X_SURF) - piezo(X_DEEP)


def p_zb(x):
    """Same material, reference shifted by 3/4 electron charge per cell."""
    return mix(P_HEX, x) - 0.75 * q / (np.sqrt(3) / 2 * mix(A_LAT, x) ** 2)


def area(x):
    return (mix(A_LAT, x) / A_T) ** 2


jump_zb = p_zb(X_SURF) * area(X_SURF) - p_zb(X_DEEP) * area(X_DEEP) + piezo_jump
assert abs(jump_zb / jump - 1) < 1e-9
naive_hex = mix(P_HEX, X_SURF) - mix(P_HEX, X_DEEP) + piezo_jump
naive_zb = p_zb(X_SURF) - p_zb(X_DEEP) + piezo_jump
assert abs(naive_hex - naive_zb) > 0.2 * jump   # without area factor: ambiguous

# ---- electron density in the doped grade ----
z_fine = np.linspace(0, LENGTH, 2001)
profile = n_pol(z_fine, LENGTH)
n_max, n_mean = profile.max(), jump / (q * LENGTH)
assert profile.min() > 0 and abs(trapezoid(profile, z_fine) / LENGTH / n_mean - 1) < 1e-5
z, edge, n, _ = solve_bands(uniform(DONORS), DONORS)
middle = (z > 0.25 * LENGTH) & (z < 0.75 * LENGTH)
rule = DONORS - n_pol(z, LENGTH)
worst = np.max(np.abs(n / rule - 1)[middle])
assert worst < 0.03
half = LENGTH / 2
n_half = np.interp(half, z, n)
rule_half = DONORS - float(n_pol(half, LENGTH))


def quasi_flux(position):
    d = 0.01 * NM
    dv = (band_offset(x_profile(position + d, LENGTH))
          - band_offset(x_profile(position - d, LENGTH))) / (2 * d)
    return eps0 * mix(EPS_R, x_profile(position, LENGTH)) * dv / q


quasi = (quasi_flux(half + NM) - quasi_flux(half - NM)) / (2 * NM)
assert abs((n_half - rule_half) / quasi - 1) < 0.2
zf, _, nf, _ = solve_bands(uniform(DONORS), DONORS, step=0.125 * NM)
mesh_shift = abs(np.interp(half, zf, nf) / n_half - 1)
assert mesh_shift < 1e-3
zr, _, nr, _ = solve_bands(uniform(DONORS), DONORS, x0=X_SURF, x1=X_DEEP)
n_reverse = np.interp(half, zr, nr)
rule_reverse = DONORS - float(n_pol(half, LENGTH, X_SURF, X_DEEP))
assert n_reverse > DONORS and abs(n_reverse / rule_reverse - 1) < 0.03
zh, _, nh, _ = solve_bands(uniform(DONORS), DONORS, temp=500.0)
n_hot = np.interp(half, zh, nh)
assert abs(n_hot / n_half - 1) < 0.02

# ---- onset of conduction: lowest n equals 1 % of mean N_pol ----
OUTER = 2e19 * CM3


def onset(length, tracking):
    mean = jump / (q * length)
    top = float(np.max(n_pol(np.linspace(0, length, 501), length)))

    def excess(factor):
        if tracking:
            doping = lambda s: factor * n_pol(s, length)
        else:
            doping = uniform(factor * top)
        zz, _, nn, _ = solve_bands(doping, OUTER, length=length,
                                   step=max(0.25 * NM, length / 1600))
        lowest = nn[(zz > 0) & (zz < length)].min()
        return np.log(max(lowest, 1e-300) / (0.01 * mean))
    return brentq(excess, 0.7, 1.3, xtol=1e-4)


lengths = (50, 200, 800)
factors = [onset(v * NM, True) for v in lengths]
assert factors[0] < factors[1] < factors[2] and abs(factors[2] - 1) < 0.02
uniform_onset = onset(LENGTH, False) * n_max

# ---- barrier of an underdoped finite layer ----
low_donors = 0.5 * n_mean
deficit = n_mean - low_donors
eps_mid = eps0 * mix(EPS_R, 0.5 * (X_DEEP + X_SURF))
hump_rule = q * deficit * LENGTH ** 2 / (8 * eps_mid) * (1 + deficit / OUTER)
zu, eu, nu, _ = solve_bands(uniform(low_donors), OUTER)
hump = eu.max() - 0.5 * (eu[0] + eu[-1])
assert abs(hump / hump_rule - 1) < 0.10   # abrupt-depletion approximation
assert np.all(eu < 0.5 * gap(x_profile(zu, LENGTH)))   # depleted, not p-type

# ---- metal on the graded surface ----
zm, em, nm_, field = solve_bands(uniform(DONORS), DONORS, metal=BARRIER)
net = DONORS - float(n_pol(LENGTH, LENGTH))
eps_s, mass_s = eps0 * mix(EPS_R, X_SURF), mix(MASS, X_SURF) * m0
bending = BARRIER - neutral_edge(net, X_SURF, 300.0)
width = np.sqrt(2 * eps_s * bending / (q * net))
part = zm > 15 * NM
removed = trapezoid((DONORS - n_pol(zm, LENGTH) - nm_)[part], zm[part])
assert abs(removed / (net * width) - 1) < 0.08   # abrupt-depletion approximation
e00 = 0.5 * hbar * np.sqrt(net / (mass_s * eps_s))           # eV
e00_bare = 0.5 * hbar * np.sqrt(DONORS / (mass_s * eps_s))   # eV
wkb = 2 * quad(lambda s: np.sqrt(2 * mass_s * q * bending * (1 - s / width) ** 2) / hbar,
               0, width)[0]
assert abs(wkb * e00 / bending - 1) < 1e-6

# ---- size of parameter choice and of donor freeze-out ----


def older_set(x):
    e = mix((-0.49, -0.60), x) - mix((0.73, 1.46), x) * mix(C13, x) / mix(C33, x)
    return mix((-0.034, -0.090), x) + 0.021 * x * (1 - x) + 2 * strain(x) * e


older = np.array([older_set(v) for v in x_profile(z_fine, LENGTH)])
older_max = np.gradient(older, z_fine, edge_order=2).max() / q
bohr = sc.physical_constants["Bohr radius"][0]
mott = (0.25 * mix(MASS, X_DEEP) / (bohr * mix(EPS_R, X_DEEP))) ** 3
first_order = slope(P_HEX) + 2 * (mix(P_HEX, X_TEMPLATE) - e_eff(X_TEMPLATE)) * slope(A_LAT) / A_T
assert abs(first_order / dP_dx(X_TEMPLATE) - 1) < 1e-9

show("Al fraction, deep end", X_DEEP, "", ".2f")
show("Al fraction, surface", X_SURF, "", ".2f")
show("Grade thickness", LENGTH / NM, "nm", ".0f")
show("Net donor density of example", DONORS / CM3, "cm^-3", ".2e")
print("GaN, AlN: a (nm)", *[f"{v / NM:.4f}" for v in A_LAT], "; P_h (C/m2)", *P_HEX)
print("GaN, AlN: e31 (C/m2)", *E31, "; e33 (C/m2)", *E33)
print("GaN, AlN: C13 (GPa)", *[f"{v / 1e9:.0f}" for v in C13],
      "; C33 (GPa)", *[f"{v / 1e9:.0f}" for v in C33])
print("GaN, AlN: relative permittivity", *EPS_R, "; electron mass (m0)", *MASS)
show("Effective piezo constant at deep end", e_eff(X_DEEP), "C/m2", ".4f")
show("Effective piezo constant at surface", e_eff(X_SURF), "C/m2", ".4f")
show("In-plane strain at surface", 100 * s1, "%", ".3f")
show("dP/dx at deep end", 100 * dP_dx(X_DEEP), "uC/cm2", ".3f")
show("dP/dx at surface", 100 * dP_dx(X_SURF), "uC/cm2", ".3f")
show("P(surface) - P(deep end)", 100 * jump, "uC/cm2", ".3f")
show("  of which piezoelectric", 100 * piezo_jump, "uC/cm2", ".3f")
show("  same without area factor, hexagonal reference", 100 * naive_hex, "uC/cm2", ".3f")
show("  same without area factor, shifted reference", 100 * naive_zb, "uC/cm2", ".3f")
print(f"Shifted-reference P of GaN, AlN: {p_zb(0):.4f}, {p_zb(1):.4f} C/m2")
show("Polarization charge density at deep end", -q * profile[0] / CM3, "C/cm3", ".3f")
show("N_pol at deep end", profile[0] / CM3, "cm^-3", ".3e")
show("N_pol at surface", profile[-1] / CM3, "cm^-3", ".3e")
show("N_pol mean", n_mean / CM3, "cm^-3", ".3e")
show("Minimum uniform net donor density", n_max / CM3, "cm^-3", ".3e")
show("Shortest grade for example doping", LENGTH * n_max / DONORS / NM, "nm", ".1f")
show("n at mid-grade, N_D - N_pol", rule_half / CM3, "cm^-3", ".3e")
show("n at mid-grade, Poisson", n_half / CM3, "cm^-3", ".3e")
show("Quasi-field correction to n", quasi / CM3, "cm^-3", ".2e")
show("Largest deviation of rule in middle half", 100 * worst, "%", ".2f")
show("Mesh shift of n on halving the step", 100 * mesh_shift, "%", ".5f")
show("n at mid-grade, 500 K", n_hot / CM3, "cm^-3", ".3e")
show("n at mid-grade, reversed grade", n_reverse / CM3, "cm^-3", ".3e")
show("Doping of outer layers in onset tests", OUTER / CM3, "cm^-3", ".1e")
for v, f in zip(lengths, factors):
    show(f"Onset N_D/N_pol, tracking doping, {v} nm", f, "", ".4f")
show("Onset uniform N_D, 50 nm layer", uniform_onset / CM3, "cm^-3", ".3e")
show("Underdoped example: N_D", low_donors / CM3, "cm^-3", ".3e")
show("  barrier, formula", hump_rule, "eV", ".3f")
show("  barrier, Poisson", hump, "eV", ".3f")
show("  lowest electron density", nu.min() / CM3, "cm^-3", ".1e")
show("Metal barrier height", BARRIER, "eV", ".2f")
show("Net density at surface", net / CM3, "cm^-3", ".3e")
show("Band bending at metal", bending, "eV", ".3f")
show("Depletion width, formula", width / NM, "nm", ".2f")
show("Depletion width, Poisson charge", removed / net / NM, "nm", ".2f")
show("Surface field", abs(field[-1]) / 1e8, "MV/cm", ".2f")
show("E00 with polarization charge", 1000 * e00, "meV", ".1f")
show("E00 without polarization charge", 1000 * e00_bare, "meV", ".1f")
show("Thermal energy at 300 K", 1000 * sc.k * 300 / q, "meV", ".1f")
show("WKB exponent at band bottom, abrupt depletion", wkb, "", ".1f")
show("Minimum N_D with older polarization constants", older_max / CM3, "cm^-3", ".3e")
show("Mott density at deep end, rough", mott / CM3, "cm^-3", ".1e")
print("every check passed")
```

Output:

```
Al fraction, deep end: 0.75 
Al fraction, surface: 0.30 
Grade thickness: 50 nm
Net donor density of example: 1.00e+19 cm^-3
GaN, AlN: a (nm) 0.3189 0.3112 ; P_h (C/m2) 1.312 1.351
GaN, AlN: e31 (C/m2) -0.55 -0.68 ; e33 (C/m2) 1.02 1.57
GaN, AlN: C13 (GPa) 105 108 ; C33 (GPa) 400 380
GaN, AlN: relative permittivity 10.3 8.5 ; electron mass (m0) 0.2 0.3
Effective piezo constant at deep end: -1.0466 C/m2
Effective piezo constant at surface: -0.9075 C/m2
In-plane strain at surface: -1.094 %
dP/dx at deep end: -7.844 uC/cm2
dP/dx at surface: -6.298 uC/cm2
P(surface) - P(deep end): 3.177 uC/cm2
  of which piezoelectric: 1.986 uC/cm2
  same without area factor, hexagonal reference: 0.231 uC/cm2
  same without area factor, shifted reference: 3.312 uC/cm2
Shifted-reference P of GaN, AlN: -0.0524, -0.0817 C/m2
Polarization charge density at deep end: -0.706 C/cm3
N_pol at deep end: 4.406e+18 cm^-3
N_pol at surface: 3.538e+18 cm^-3
N_pol mean: 3.966e+18 cm^-3
Minimum uniform net donor density: 4.406e+18 cm^-3
Shortest grade for example doping: 22.0 nm
n at mid-grade, N_D - N_pol: 6.037e+18 cm^-3
n at mid-grade, Poisson: 6.061e+18 cm^-3
Quasi-field correction to n: 2.38e+16 cm^-3
Largest deviation of rule in middle half: 0.51 %
Mesh shift of n on halving the step: 0.00000 %
n at mid-grade, 500 K: 6.062e+18 cm^-3
n at mid-grade, reversed grade: 1.399e+19 cm^-3
Doping of outer layers in onset tests: 2.0e+19 cm^-3
Onset N_D/N_pol, tracking doping, 50 nm: 0.9651 
Onset N_D/N_pol, tracking doping, 200 nm: 1.0036 
Onset N_D/N_pol, tracking doping, 800 nm: 1.0094 
Onset uniform N_D, 50 nm layer: 3.879e+18 cm^-3
Underdoped example: N_D: 1.983e+18 cm^-3
  barrier, formula: 1.318 eV
  barrier, Poisson: 1.380 eV
  lowest electron density: 1.1e-03 cm^-3
Metal barrier height: 0.80 eV
Net density at surface: 6.462e+18 cm^-3
Band bending at metal: 0.843 eV
Depletion width, formula: 11.86 nm
Depletion width, Poisson charge: 11.40 nm
Surface field: 1.51 MV/cm
E00 with polarization charge: 31.5 meV
E00 without polarization charge: 39.2 meV
Thermal energy at 300 K: 25.9 meV
WKB exponent at band bottom, abrupt depletion: 26.7 
Minimum N_D with older polarization constants: 6.300e+18 cm^-3
Mott density at deep end, rough: 3.1e+18 cm^-3
every check passed
```
